**Test of the low-temperature phonon resistivity of a two-dimensional electron gas**

The program tests the limiting laws $\rho\propto T^5$ for screened piezoelectric and $\rho\propto T^7$ for screened deformation coupling, where $\rho$ is the phonon resistivity and $T$ the temperature. It integrates the golden-rule force on a slightly drifting gas directly, with couplings resolved in the phonon direction, and asserts agreement with the closed formulas within 1% at 0.001 K; the printed ratios lie between 0.997 and 1. It also asserts the exponents 5 and 7 with screening, 3 and 5 without it, and a linear law at high temperature in the degenerate model. Quadrature checks the Bose integrals and layer form factors, and diagonalisation of the elastic wave equation checks the angular factors. A linearised Boltzmann equation, solved on an energy grid, tests the assumption of a common drift: the solved resistivity is within 1% of the drift value at 0.1 K and 4 to 5% below it at 0.3 K. For the GaAs example the output shows the exponents falling to 4.5 and 6.5 at about one tenth of the Bloch-Grüneisen temperature $2\hbar k_Fs/k_B$, with $k_F$ the Fermi wave vector and $s$ the sound speed. It also prints the estimated size of the neglected effects, of which elastic anisotropy and the local-field correction are the largest.

## Program and output

```python
"""Low-temperature phonon resistivity of a two-dimensional electron gas.

Result under test (atomic units, temperature T as an energy):
  deformation:   1/tau = 3*7!*zeta(7)/(32 pi) * m Xi^2 T^7
                         / (rho kF^3 qs^2 sL^8)
  piezoelectric: 1/tau = 5!*zeta(5)/(2048 pi) * m h^2 T^5
                         / (rho kF^3 qs^2) * (63/sL^6 + 87/sT^6)
m: electron mass, Xi: deformation potential, h: piezoelectric field times
charge, rho: crystal mass density, kF: Fermi wave vector, qs: screening wave
vector, sL and sT: longitudinal and transverse sound speeds.
Phonons are three-dimensional; the resistivity is m/(n tau), n = areal density.
"""
import numpy as np
from scipy import constants as con
from scipy.integrate import dblquad, quad
from scipy.optimize import brentq
from scipy.special import expit, zeta, factorial

pc = con.physical_constants
BOHR = pc["Bohr radius"][0]
HARTREE = pc["Hartree energy"][0]
SPEED = pc["atomic unit of velocity"][0]
FIELD = pc["atomic unit of electric field"][0]
KELVIN = con.k / HARTREE
OHM = con.hbar / con.e**2
EV = con.e / HARTREE
NM = 1e-9 / BOHR

# Rough typical GaAs heterostructure parameters (inputs)
density_cm2, mass, kappa = 3.0e11, 0.067, 12.9
crystal_density, speed_L, speed_T = 5300.0, 5200.0, 3000.0
xi_eV, h_MVcm, b_per_nm = 8.0, 14.0, 0.30
impurity_mobility = 1.0e7
C11, C12, C44 = 119e9, 54e9, 59e9

n = density_cm2 * 1e4 * BOHR**2
rho = crystal_density * BOHR**3 / con.m_e
sL, sT = speed_L / SPEED, speed_T / SPEED
Xi, h = xi_eV * EV, h_MVcm * 1e8 / FIELD
b = b_per_nm / NM
kF = np.sqrt(2 * np.pi * n)
EF, vF, qs = kF**2 / (2 * mass), kF / mass, 2 * mass / kappa
TBG_L, TBG_T = 2 * kF * sL, 2 * kF * sT


def gauss(count, low, high):
    t, w = np.polynomial.legendre.leggauss(count)
    return low + (high - low) * (t + 1) / 2, w * (high - low) / 2


# Squared coupling times volume, averaged over azimuth
def c_dp(Q, sn, cs, s):
    return Xi**2 * Q / (2 * rho * s)


def c_la(Q, sn, cs, s):
    return h**2 * 4.5 * sn**4 * cs**2 / (2 * rho * s * Q)


def c_ta(Q, sn, cs, s):
    return h**2 * (4 * sn**2 * cs**4 + sn**6 / 2) / (2 * rho * s * Q)


def thickness_screen(q):
    """Coulomb form factor of the layer density b^3 z^2 exp(-b z)/2."""
    return b * (8 * b**2 + 9 * b * q + 3 * q**2) / (8 * (b + q)**3)


def mode_rate(T, s, coupling, screened=True, dynamic=False, hubbard=False):
    """Momentum loss rate of a degenerate gas, all phonon wave vectors."""
    a_max = np.arcsin(min(1.0, 60 * T / s / (2 * kF)))
    a, wa = gauss(160, 0, a_max)
    t, wt = gauss(160, 0, 1)
    z_max = min(60 * T / s, 40 * b)
    q = (2 * kF * np.sin(a))[:, None]
    qz = (z_max * t**2)[None, :]
    Q = np.hypot(q, qz)
    omega = s * Q
    bose = 1 / (4 * np.sinh(omega / (2 * T))**2)
    ratio = qs * thickness_screen(q) / q
    if hubbard:
        ratio = ratio * (1 - q / (2 * np.sqrt(q**2 + kF**2)))
    weight = 1.0
    if dynamic:
        u = omega / (vF * q)
        root = np.sqrt(np.where(u < 1, 1 - u**2, 1.0))
        weight = np.where(u < 1, 1 / root, 0.0)
        ratio = ratio * (1 + 1j * u / root)
    shield = 1 / np.abs(1 + ratio)**2 if screened else 1.0
    layer = (1 + (qz / b)**2)**-3
    f = q**2 * coupling(Q, q / Q, qz / Q, s) * shield * layer
    f = f * bose * omega * weight
    area = (2 * kF * wa)[:, None] * (2 * z_max * t * wt)[None, :]
    return 2 * mass / (kF**3 * T) * 2 * np.sum(f * area) / (4 * np.pi**2)


def dp_full(T, **kw):
    return mode_rate(T, sL, c_dp, **kw)


def pe_full(T, **kw):
    return mode_rate(T, sL, c_la, **kw) + mode_rate(T, sT, c_ta, **kw)


common = mass / (rho * kF**3 * qs**2)


def dp_law(T):
    return (3 * factorial(7) * zeta(7) / (32 * np.pi) * common
            * Xi**2 * T**7 / sL**8)


def la_law(T):
    return (63 * factorial(5) * zeta(5) / (2048 * np.pi) * common
            * h**2 * T**5 / sL**6)


def ta_law(T):
    return (87 * factorial(5) * zeta(5) / (2048 * np.pi) * common
            * h**2 * T**5 / sT**6)


def pe_law(T):
    return la_law(T) + ta_law(T)


def slope(f, T, **kw):
    r = 1.02
    return np.log(f(r * T, **kw) / f(T / r, **kw)) / (2 * np.log(r))


def ohms(rate):
    return mass * rate / n * OHM


def mobility(rate):
    return 1 / (density_cm2 * con.e * ohms(rate))


def golden_rule(T, s):
    """Force on a slightly drifting gas from absorption minus emission.

    Returns the rates for deformation, longitudinal and transverse
    piezoelectric coupling, all at sound speed s, thin layer.
    """
    x, wx = gauss(60, 0, 50)
    th, wth = gauss(40, 0, np.pi)
    y = np.arange(-90, 40.1, 0.8)
    X, TH = x[:, None], th[None, :]
    Q = X * T / s
    q = Q * np.sin(TH)
    kx = mass * X * T / q - q / 2
    ky2 = 2 * mass * (EF + T * y) - kx[:, :, None]**2
    ky = np.sqrt(np.where(ky2 > 0, ky2, 1.0))
    jac = np.where(ky2 > 0, mass * T * 0.8 / ky, 0.0)
    N = 1 / np.expm1(X)[:, :, None]
    drift = 0.01 * T / kF
    cell = Q**2 * np.sin(TH) * (wx * T / s)[:, None] * wth[None, :]
    cell = cell * (2 * np.pi / 8) / (2 * np.pi)**3 * (q / (q + qs))**2
    force = np.zeros(3)
    for phi in np.arange(8) * np.pi / 4:
        net = 0.0
        for sign in (1, -1):
            along = kx[:, :, None] * np.cos(phi) + sign * ky * np.sin(phi)
            e1 = y - along * drift / T
            e2 = e1 + X[:, :, None] - (q * np.cos(phi) * drift / T)[:, :, None]
            gain = expit(-e1) * expit(e2) * N
            loss = expit(-e2) * expit(e1) * (N + 1)
            net = net + np.sum((gain - loss) * jac, axis=2)
        net = net * mass / (np.pi * q)
        nx, ny = np.sin(TH) * np.cos(phi), np.sin(TH) * np.sin(phi)
        nz = np.cos(TH)
        v = (2 * ny * nz, 2 * nz * nx, 2 * nx * ny)
        lon = (v[0] * nx + v[1] * ny + v[2] * nz)**2
        tra = v[0]**2 + v[1]**2 + v[2]**2 - lon
        push = q * np.cos(phi) * net * cell
        force += [np.sum(push * Xi**2 * Q / (2 * rho * s)),
                  np.sum(push * h**2 * lon / (2 * rho * s * Q)),
                  np.sum(push * h**2 * tra / (2 * rho * s * Q))]
    return -force / (n * mass * drift)


def boltzmann_ratio(p, c, alpha, elastic=0.0, isotropic=False):
    """Solved phonon resistivity over that of the uniform-drift ansatz.

    Scattering with energy change y*T has strength |y|^p; its mean
    1 - cos(angle) is c*(alpha*y)^2, or 1 if isotropic. 'elastic' is an
    added elastic rate in units of the ansatz phonon rate.
    """
    x = np.linspace(-25, 25, 401)
    step = x[1] - x[0]
    y = np.abs(x[:, None] - x[None, :])
    np.fill_diagonal(y, 1.0)
    k0 = (np.cosh(x / 2)[:, None] / (2 * np.cosh(x / 2)[None, :])
          / np.sinh(y / 2) * y**p * step)
    np.fill_diagonal(k0, 0.0)
    k2 = k0 if isotropic else k0 * c * (alpha * y)**2
    w = 1 / np.cosh(x / 2)**2
    w = w / w.sum()
    ansatz = w @ k2.sum(axis=1)
    extra = elastic * ansatz
    matrix = np.diag(k0.sum(axis=1) + extra) - (k0 - k2)
    response = np.linalg.solve(matrix, np.ones(len(x)))
    return (1 / (w @ response) - extra) / ansatz


def elastic_factors(c11, c12, c44, axis=0.0):
    """Angular factors of the limiting laws from the elastic wave equation.

    Returns piezoelectric and deformation factors, with speeds in atomic
    units; 'axis' is the current direction in the (001) plane.
    """
    th, wth = gauss(60, 0, np.pi)
    phi = (np.arange(64) + 0.5) * 2 * np.pi / 64
    TH, PH = np.meshgrid(th, phi, indexing="ij")
    d = np.stack([np.sin(TH) * np.cos(PH), np.sin(TH) * np.sin(PH),
                  np.cos(TH)], axis=-1)
    M = (c12 + c44) * d[..., :, None] * d[..., None, :]
    for i in range(3):
        M[..., i, i] = c11 * d[..., i]**2 + c44 * (1 - d[..., i]**2)
    val, vec = np.linalg.eigh(M / crystal_density / SPEED**2)
    v = 2 * np.stack([d[..., 1] * d[..., 2], d[..., 2] * d[..., 0],
                      d[..., 0] * d[..., 1]], axis=-1)
    pe = np.sum(np.einsum("abi,abij->abj", v, vec)**2 / val**3, axis=-1)
    dp = np.sum(np.einsum("abi,abij->abj", d, vec)**2 / val**4, axis=-1)
    w = (wth * np.sin(th)**4)[:, None] * 2 * np.cos(PH - axis)**2 / 64
    return np.sum(w * pe), np.sum(w * dp)


# Bose integrals
for p in (5, 7):
    value = quad(lambda x: x**p / (4 * np.sinh(x / 2)**2), 0, 80)[0]
    assert abs(value / (factorial(p) * zeta(p)) - 1) < 1e-7

# Layer form factors from the charge density, in units of 1/b
charge = lambda z: z**2 * np.exp(-z) / 2
pair = 2 * dblquad(lambda z2, z1: charge(z1) * charge(z2)
                   * np.exp(-0.7 * (z1 - z2)), 0, 45, 0, lambda z1: z1)[0]
assert abs(pair - thickness_screen(0.7 * b)) < 1e-6
re = quad(lambda z: charge(z) * np.cos(0.9 * z), 0, 45)[0]
im = quad(lambda z: charge(z) * np.sin(0.9 * z), 0, 45)[0]
assert abs(re**2 + im**2 - (1 + 0.9**2)**-3) < 1e-7

# Closed laws against the direct golden-rule force; the remaining
# difference is of order q/qs and (s/vF)^2
cold = 1e-3 * KELVIN
gL, gT = golden_rule(cold, sL), golden_rule(cold, sT)
gL2, gT2 = golden_rule(2 * cold, sL), golden_rule(2 * cold, sT)
golden_ratios = (gL[0] / dp_law(cold), gL[1] / la_law(cold),
                 gT[2] / ta_law(cold))
assert all(abs(r - 1) < 0.01 for r in golden_ratios)
golden_dp = np.log2(gL2[0] / gL[0])
golden_pe = np.log2((gL2[1] + gT2[2]) / (gL[1] + gT[2]))
assert abs(golden_dp - 7) < 0.02 and abs(golden_pe - 5) < 0.02

# Full integral: low-temperature limit, role of screening, linear law
assert abs(dp_full(cold) / dp_law(cold) - 1) < 0.01
assert abs(pe_full(cold) / pe_law(cold) - 1) < 0.01
bare_pe = slope(pe_full, cold, screened=False)
bare_dp = slope(dp_full, cold, screened=False)
assert abs(bare_pe - 3) < 0.02 and abs(bare_dp - 5) < 0.02
hot_pe = slope(pe_full, 300 * KELVIN)
hot_dp = slope(dp_full, 300 * KELVIN)
assert abs(hot_pe - 1) < 0.05 and abs(hot_dp - 1) < 0.05

# The laws set in only well below the Bloch-Grueneisen temperature
onset_pe = brentq(lambda T: slope(pe_full, T * KELVIN) - 4.5, 0.05, 6)
onset_dp = brentq(lambda T: slope(dp_full, T * KELVIN) - 6.5, 0.05, 10)
assert onset_pe * KELVIN < 0.5 * TBG_T
assert onset_dp * KELVIN < 0.5 * TBG_L

# Uniform drift over energy: restored by forward or elastic scattering
drift_pe = [boltzmann_ratio(2, 87 / 236, T * KELVIN / (sT * kF))
            for T in (0.1, 0.3)]
drift_dp = [boltzmann_ratio(4, 3 / 8, T * KELVIN / (sL * kF))
            for T in (0.1, 0.3)]
for pair_of_ratios in (drift_pe, drift_dp):
    assert 0.98 < pair_of_ratios[0] < 1 + 1e-6
    assert pair_of_ratios[1] < pair_of_ratios[0]
no_forward = boltzmann_ratio(4, 0, 0, isotropic=True)
assert no_forward < 0.97
# The rates spread widely over energy, so the elastic limit is slow;
# close to it the error must fall as the inverse elastic rate
with_elastic = [boltzmann_ratio(4, 0, 0, elastic=g, isotropic=True)
                for g in (1e2, 1e4, 1e5)]
error_fall = (1 - with_elastic[1]) / (1 - with_elastic[2])
assert no_forward < with_elastic[0] < with_elastic[1] < with_elastic[2]
assert 0.999 < with_elastic[2] < 1 and abs(error_fall - 10) < 1

# Angular factors from elastic waves, isotropic solid, then GaAs
c_l, c_t = crystal_density * speed_L**2, crystal_density * speed_T**2
iso_pe, iso_dp = elastic_factors(c_l, c_l - 2 * c_t, c_t)
formula_pe = np.pi / 512 * (63 / sL**6 + 87 / sT**6)
formula_dp = 3 * np.pi / 8 / sL**8
assert abs(iso_pe / formula_pe - 1) < 1e-6
assert abs(iso_dp / formula_dp - 1) < 1e-6
real_pe, real_dp = elastic_factors(C11, C12, C44)
turn_pe, turn_dp = elastic_factors(C11, C12, C44, axis=np.pi / 4)
assert abs(turn_pe / real_pe - 1) < 1e-6
assert abs(turn_dp / real_dp - 1) < 1e-6

# Neglected effects at the example's own numbers
one = KELVIN
total = pe_full(one) + dp_full(one)
dyn_pe = pe_full(one, dynamic=True) / pe_full(one) - 1
dyn_dp = dp_full(one, dynamic=True) / dp_full(one) - 1
hub_pe = pe_full(one, hubbard=True) / pe_full(one) - 1
hub_dp = dp_full(one, hubbard=True) / dp_full(one) - 1
rho_imp = 1 / (density_cm2 * con.e * impurity_mobility)
path_metres = con.hbar * (kF / BOHR) * impurity_mobility * 1e-4 / con.e
free_path = path_metres / BOHR
Qth = 5 * one / sT
sn = cs = np.sqrt(0.5)
im_chi = mass / np.pi * sT / (vF * sn)
absorbed = (2 * c_ta(Qth, sn, cs, sT) / 2 * im_chi
            * (Qth * sn / (Qth * sn + qs))**2 / (sT * cs))
cross = np.sqrt(pe_law(one) / dp_law(one))

print("GaAs heterostructure, rough typical inputs")
print(f"electron density {density_cm2:.1e} cm^-2, mass {mass} m_e")
print(f"dielectric constant {kappa}, crystal {crystal_density/1000} g/cm3")
print(f"sound speeds L {speed_L:.0f}, T {speed_T:.0f} m/s")
print(f"deformation potential {xi_eV} eV, piezo field {h_MVcm} MV/cm")
print(f"layer parameter b {b_per_nm} 1/nm, mean depth {3/b_per_nm:.1f} nm")
print(f"Fermi wave vector {kF*NM:.4f} 1/nm, screening {qs*NM:.4f} 1/nm")
print(f"Fermi energy {EF/EV:.5f} eV, EF/k {EF/KELVIN:.1f} K")
print(f"speed ratios sL/vF {sL/vF:.4f}, sT/vF {sT/vF:.4f}")
print(f"T_BG: L {TBG_L/KELVIN:.2f} K, T {TBG_T/KELVIN:.2f} K")
print(f"kT/(hbar s) at 1 K: L {one/sL*NM:.4f}, T {one/sT*NM:.4f} 1/nm")
print("Limiting laws, coefficient at T = 1 K, ohm per square")
print(f"piezo T^5: {ohms(pe_law(one)):.3e} (L share "
      f"{la_law(one)/pe_law(one):.4f})")
print(f"deformation T^7: {ohms(dp_law(one)):.3e}")
print(f"extrapolated laws cross at {cross:.2f} K")
print("Golden rule / law at 0.001 K: deformation, piezo L, piezo T")
print("  " + ", ".join(f"{r:.4f}" for r in golden_ratios))
print(f"golden-rule exponents: piezo {golden_pe:.3f}, "
      f"deformation {golden_dp:.3f}")
print("Full integral: T (K), rho piezo, rho deformation (ohm/sq),")
print("  full/law piezo, full/law def., exponent piezo, exponent def.")
for tk in (0.01, 0.03, 0.1, 0.3, 1.0, 3.0, 10.0):
    T = tk * KELVIN
    P, D = pe_full(T), dp_full(T)
    print(f"  {tk:5.2f} {ohms(P):.3e} {ohms(D):.3e} {P/pe_law(T):.3f} "
          f"{D/dp_law(T):.3f} {slope(pe_full, T):.2f} "
          f"{slope(dp_full, T):.2f}")
print(f"piezo exponent falls to 4.5 at {onset_pe:.2f} K "
      f"= {onset_pe*KELVIN/TBG_T:.3f} T_BG(T)")
print(f"deformation exponent falls to 6.5 at {onset_dp:.2f} K "
      f"= {onset_dp*KELVIN/TBG_L:.3f} T_BG(L)")
print(f"unscreened exponents at 0.001 K: piezo {bare_pe:.3f}, "
      f"def. {bare_dp:.3f}")
print(f"degenerate-model exponents at 300 K: piezo {hot_pe:.3f}, "
      f"def. {hot_dp:.3f}")
print(f"phonon mobility at 1 K {mobility(total):.3e} cm2/Vs")
print(f"phonon resistivity at 1 K {ohms(total):.3e} ohm/sq")
print("Boltzmann solution / drift ansatz at 0.1 K and 0.3 K")
print(f"  piezo T {drift_pe[0]:.5f}, {drift_pe[1]:.5f}")
print(f"  deformation {drift_dp[0]:.5f}, {drift_dp[1]:.5f}")
print(f"  no forward scattering {no_forward:.4f}")
print("  same, plus elastic rate 1e2, 1e4, 1e5 times the phonon rate:")
print("  " + ", ".join(f"{r:.5f}" for r in with_elastic))
print("Neglected effects")
print(f"elastic constants C11, C12, C44: {C11/1e9:.0f}, {C12/1e9:.0f}, "
      f"{C44/1e9:.0f} GPa")
print(f"anisotropic/isotropic law: piezo {real_pe/formula_pe:.3f}, "
      f"def. {real_dp/formula_dp:.3f}")
print(f"dynamic screening at 1 K: piezo {100*dyn_pe:.3f} %, "
      f"def. {100*dyn_dp:.3f} %")
print(f"Hubbard correction at 1 K: piezo {100*hub_pe:.1f} %, "
      f"def. {100*hub_dp:.1f} %")
print(f"kT/EF at 1 K {one/EF:.4f}, at 10 K {10*one/EF:.4f}")
print(f"impurity mobility {impurity_mobility:.1e} cm2/Vs, "
      f"rho {rho_imp:.3f} ohm/sq")
print(f"phonon/impurity resistivity at 1 K {ohms(total)/rho_imp:.4f}")
print(f"mean free path {free_path/NM:.3e} nm")
print(f"path times kT/(hbar sT) at 0.01 K {free_path*0.01*one/sT:.1f}")
print(f"phonon absorption per crossing, 1 K, 5 kT, 45 deg: {absorbed:.2e}")
print("tests ok")
```

Printed output:

```
GaAs heterostructure, rough typical inputs
electron density 3.0e+11 cm^-2, mass 0.067 m_e
dielectric constant 12.9, crystal 5.3 g/cm3
sound speeds L 5200, T 3000 m/s
deformation potential 8.0 eV, piezo field 14.0 MV/cm
layer parameter b 0.3 1/nm, mean depth 10.0 nm
Fermi wave vector 0.1373 1/nm, screening 0.1963 1/nm
Fermi energy 0.01072 eV, EF/k 124.4 K
speed ratios sL/vF 0.0219, sT/vF 0.0126
T_BG: L 10.91 K, T 6.29 K
kT/(hbar s) at 1 K: L 0.0252, T 0.0436 1/nm
Limiting laws, coefficient at T = 1 K, ohm per square
piezo T^5: 3.774e-02 (L share 0.0260)
deformation T^7: 2.529e-03
extrapolated laws cross at 3.86 K
Golden rule / law at 0.001 K: deformation, piezo L, piezo T
  0.9985, 0.9990, 0.9978
golden-rule exponents: piezo 4.997, deformation 6.997
Full integral: T (K), rho piezo, rho deformation (ohm/sq),
  full/law piezo, full/law def., exponent piezo, exponent def.
   0.01 3.792e-12 2.539e-17 1.005 1.004 5.00 7.00
   0.03 9.283e-10 5.588e-14 1.012 1.010 5.01 7.01
   0.10 3.836e-07 2.578e-10 1.016 1.020 4.98 7.00
   0.30 8.402e-05 5.317e-07 0.916 0.961 4.78 6.85
   1.00 1.839e-02 1.584e-03 0.487 0.626 3.74 6.28
   3.00 3.131e-01 2.251e-01 0.034 0.041 1.69 2.71
  10.00 1.496e+00 1.855e+00 0.000 0.000 1.08 1.22
piezo exponent falls to 4.5 at 0.63 K = 0.100 T_BG(T)
deformation exponent falls to 6.5 at 0.85 K = 0.078 T_BG(L)
unscreened exponents at 0.001 K: piezo 3.000, def. 5.000
degenerate-model exponents at 300 K: piezo 1.000, def. 1.000
phonon mobility at 1 K 1.042e+09 cm2/Vs
phonon resistivity at 1 K 1.997e-02 ohm/sq
Boltzmann solution / drift ansatz at 0.1 K and 0.3 K
  piezo T 0.99444, 0.95057
  deformation 0.99508, 0.95652
  no forward scattering 0.5604
  same, plus elastic rate 1e2, 1e4, 1e5 times the phonon rate:
  0.94897, 0.99908, 0.99991
Neglected effects
elastic constants C11, C12, C44: 119, 54, 59 GPa
anisotropic/isotropic law: piezo 0.683, def. 2.653
dynamic screening at 1 K: piezo 0.007 %, def. 0.019 %
Hubbard correction at 1 K: piezo 30.9 %, def. 32.7 %
kT/EF at 1 K 0.0080, at 10 K 0.0804
impurity mobility 1.0e+07 cm2/Vs, rho 2.081 ohm/sq
phonon/impurity resistivity at 1 K 0.0096
mean free path 9.037e+04 nm
path times kT/(hbar sT) at 0.01 K 39.4
phonon absorption per crossing, 1 K, 5 kT, 45 deg: 1.16e-05
tests ok
```
